# Electron Energy Loss to a Remote Phonon: the Bose-Difference Law: a numerical check

```python
"""
Result under test: driftless electrons with Fermi occupation at temperature Te
lose to a remote phonon of one energy hw (lattice temperature TL) the power
    P = hw * Gamma(Te, n) * [N(Te) - N(TL)],   N(T) = 1/(exp(hw/kT) - 1),
    Gamma = integral q dq/(2 pi) C(q) (2/hbar) [-Im chi(q, hw; Te)].
C(q)/area is the squared electron-phonon matrix element, chi the density response,
n the sheet density. Internal units: eV, nm, s. P is positive when electrons lose.
The base model has an oxide half-space at z<0 and silicon permittivity at z>0.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

HBAR = const.hbar / const.e
KB = const.k / const.e
MASS = 0.19 * const.m_e
H2M = const.hbar**2 / (2 * MASS) / const.e * 1e18      # hbar^2/2m, eV nm^2
VALLEYS = 2
DOS1 = 1 / (4 * np.pi * H2M)                           # one spin, one valley
DOS = 2 * VALLEYS * DOS1
COUL = const.e / (2 * const.epsilon_0) * 1e9           # e^2/(2 eps0), eV nm
TO_WCM2 = const.e * 1e14                               # eV/(s nm^2) to W/cm^2

EPS_SI, EPS_SIO2 = 11.7, 3.9
EPS_LOW, EPS_HIGH, EPS_INF = 22.0, 6.6, 5.0            # HfO2, rough values
HW_TO, HW_TO2 = 0.012, 0.048
GAP, FILM = 0.7, 3.0                                   # interlayer, film (nm)
DENSITY, T_EL, T_LAT = 0.03, 400.0, 300.0


def gauss(a, b, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def bose(energy, temp):
    return 1 / np.expm1(energy / (KB * temp))


def chem_pot(n, temp):
    kt = KB * temp
    return kt * np.log(np.expm1(n / (DOS * kt)))


def fermi_at(n, temp):
    mu = chem_pot(n, temp)
    return lambda energy: expit((mu - energy) / (KB * temp))


def form_factor(q):
    a2 = (2 * np.pi / FILM)**2
    return np.exp(-q*GAP) * (-np.expm1(-q*FILM)) / (q*FILM) * a2 / (q*q + a2)


def mode_strength(low, high, outside):
    return 1 / (high + outside) - 1 / (low + outside)


HW = HW_TO * np.sqrt((EPS_LOW + EPS_SI) / (EPS_HIGH + EPS_SI))
K0 = mode_strength(EPS_LOW, EPS_HIGH, EPS_SI)


def coupling(q):
    return COUL * HW * K0 / q * form_factor(q)**2


def counted_loss(occ, phonon_n, hw=HW, coup=coupling, kd=0.0, alpha=0.0,
                 n_e=160, n_theta=512):
    """Emission minus absorption, summed over the lower state's energy and both angles."""
    s, ws = gauss(0, np.sqrt(1.5), n_e)
    e_low = (s**2)[:, None, None]
    e_up = e_low + hw
    k_low = np.sqrt(e_low * (1 + alpha * e_low) / H2M)
    k_up = np.sqrt(e_up * (1 + alpha * e_up) / H2M)
    n_phi = 24 if kd else 1
    phi = (2 * np.pi * np.arange(n_phi) / n_phi)[None, :, None]
    theta = (2*np.pi*(np.arange(n_theta) + 0.5) / n_theta)[None, None, :]
    q = np.sqrt((k_up - k_low)**2 + 4 * k_up * k_low * np.sin(theta / 2)**2)
    shift = H2M * kd**2
    f_l = occ(e_low - 2 * H2M * k_low * kd * np.cos(phi) + shift)
    f_u = occ(e_up - 2 * H2M * k_up * kd * np.cos(phi + theta) + shift)
    net = (phonon_n + 1) * f_u * (1 - f_l) - phonon_n * f_l * (1 - f_u)
    mean = np.mean(coup(q) * net, axis=(1, 2))
    dos_corr = ((1 + 2*alpha*e_low) * (1 + 2*alpha*e_up))[:, 0, 0]
    total = np.sum(2 * s * ws * dos_corr * mean)
    return hw * 2 * np.pi / HBAR * DOS * DOS1 * total


def balance_occupation(occ, **options):
    """Phonon occupation at which the net energy loss vanishes."""
    at0 = counted_loss(occ, 0.0, **options)
    return at0 / (at0 - counted_loss(occ, 1.0, **options))


Q, WQ = gauss(0, 5.5, 300)


def absorption(q, hw, n, temp):
    """-Im chi, by integrating over the momentum transverse to q."""
    occ = fermi_at(n, temp)
    ky, wy = gauss(0, np.sqrt(1.5 / H2M), 160)
    kx = hw / (2 * H2M * q) - q / 2
    energy = H2M * (kx[:, None]**2 + ky[None, :]**2)
    hw_col = np.broadcast_to(hw, q.shape)[:, None]
    line = 2 * np.sum(wy * (occ(energy) - occ(energy + hw_col)), axis=1)
    return 2 * VALLEYS / (4 * np.pi) * line / (2 * H2M * q)


def exchange(n, temp, hw=HW, coup=coupling, factor=1.0):
    rate = 2 / HBAR * coup(Q) * absorption(Q, hw, n, temp)
    return np.sum(WQ * Q / (2 * np.pi) * rate * factor)


def response(q, hw_complex, n, temp):
    """chi from zero-temperature closed forms averaged over Fermi energies."""
    count = 4000
    h = np.sqrt(1.3) / count
    t = (np.arange(count) + 0.5) * h
    kf = t / np.sqrt(H2M)
    kt = KB * temp
    x = (t**2 - chem_pot(n, temp)) / kt
    weight = 2 * t * h * expit(x) * expit(-x) / kt
    qq = q[:, None]
    base = complex(hw_complex) / (2 * H2M * qq * kf)
    minus, plus = base - qq / (2 * kf), base + qq / (2 * kf)
    root_m = np.sqrt(minus - 1) * np.sqrt(minus + 1)
    root_p = np.sqrt(plus - 1) * np.sqrt(plus + 1)
    return -DOS * np.sum(weight * (1 + kf / qq * (root_m - root_p)), axis=1)


def stack(q, z_film, inter, box):
    """Effective permittivity seen by the oxide, and potential in the film."""
    tw, tg = np.tanh(q * FILM), np.tanh(q * GAP)
    y_film = EPS_SI * (box + EPS_SI * tw) / (EPS_SI + box * tw)
    y_top = inter * (y_film + inter * tg) / (inter + y_film * tg)
    start = np.cosh(q * GAP) - y_top / inter * np.sinh(q * GAP)
    phi = start * (np.cosh(q*z_film) - y_film / EPS_SI * np.sinh(q*z_film))
    return y_top, phi


def matched_potential(q, z_film, eps_ox, inter, box):
    """Potential at a unit charge sheet, from all boundary conditions."""
    planes = [0.0, GAP, GAP + z_film, GAP + FILM]
    eps = [eps_ox, inter, EPS_SI, EPS_SI, box]
    mat, rhs = np.zeros((8, 10)), np.zeros(8)
    for j, z in enumerate(planes):
        up, dn = np.exp(q * z), np.exp(-q * z)
        mat[2*j, 2*j:2*j+4] = [up, dn, -up, -dn]
        mat[2*j+1, 2*j:2*j+4] = [q*eps[j]*up, -q*eps[j]*dn,
                                 -q*eps[j+1]*up, q*eps[j+1]*dn]
    rhs[5] = 1.0
    sol = np.linalg.solve(mat[:, [0, 2, 3, 4, 5, 6, 7, 9]], rhs)
    return sol[3]*np.exp(q*planes[2]) + sol[4]*np.exp(-q*planes[2])


def thermal_energy(n, temp):
    s, ws = gauss(0, np.sqrt(1.5), 200)
    return DOS * np.sum(ws * 2 * s**3 * fermi_at(n, temp)(s**2))


# --- surface mode and coupling strength ---
w = np.array([0.0, 0.004, 0.009, 0.025])
eps_w = EPS_HIGH + (EPS_LOW - EPS_HIGH) * HW_TO**2 / (HW_TO**2 - w**2)
pole = 1 / (EPS_HIGH + EPS_SI) - K0 * HW**2 / (HW**2 - w**2)
assert np.allclose(1 / (eps_w + EPS_SI), pole, rtol=1e-10)

dist = 2.0
qi, wi = gauss(0, 20, 200)
relax = -np.sum(wi * qi / (2*np.pi) * COUL * K0 / qi * np.exp(-2*qi*dist))
image = [COUL / (8 * np.pi * EPS_SI * dist) * (EPS_SI - e) / (EPS_SI + e)
         for e in (EPS_LOW, EPS_HIGH)]
assert np.isclose(relax, image[0] - image[1], rtol=1e-8)

for inter, box in ((EPS_SI, EPS_SI), (EPS_SIO2, EPS_SIO2)):
    for q1 in (0.2, 0.7, 1.5):
        y1, phi1 = stack(q1, 1.1, inter, box)
        direct = (matched_potential(q1, 1.1, EPS_LOW, inter, box)
                  - matched_potential(q1, 1.1, EPS_HIGH, inter, box))
        derived = -mode_strength(EPS_LOW, EPS_HIGH, y1) * phi1**2 / q1
        assert np.isclose(direct, derived, rtol=1e-7)

zf, wz = gauss(0, FILM, 60)
profile = 2 / FILM * np.sin(np.pi * zf / FILM)**2
assert np.allclose(np.exp(-np.outer(Q, zf + GAP)) @ (wz * profile),
                   form_factor(Q), rtol=1e-8)

# --- main law: direct counting against the response integral ---
for n_test, te_test in ((DENSITY, T_EL), (0.10, 100.0), (0.01, 600.0)):
    s_t, w_t = gauss(0, np.sqrt(1.5), 200)
    n_quad = DOS * np.sum(w_t * 2 * s_t * fermi_at(n_test, te_test)(s_t**2))
    assert np.isclose(n_quad, n_test, rtol=1e-5)
    gam = exchange(n_test, te_test)
    for tl_test in (80.0, 300.0, 500.0):
        law = HW * gam * (bose(HW, te_test) - bose(HW, tl_test))
        count = counted_loss(fermi_at(n_test, te_test), bose(HW, tl_test))
        assert np.isclose(count, law, rtol=2e-4)

occ_el = fermi_at(DENSITY, T_EL)
n_el, n_lat = bose(HW, T_EL), bose(HW, T_LAT)
gamma0 = exchange(DENSITY, T_EL)
loss = HW * gamma0 * (n_el - n_lat)
counted = counted_loss(occ_el, n_lat)
coarse = counted_loss(occ_el, n_lat, n_e=80, n_theta=256)
assert abs(counted_loss(occ_el, n_el)) < 1e-9 * loss
tau_e = (thermal_energy(DENSITY, T_EL) - thermal_energy(DENSITY, T_LAT)) / loss

# --- electrons not thermalised: two-temperature mixture ---
cold, hot = fermi_at(DENSITY, 300.0), fermi_at(DENSITY, 600.0)
u_mix = (thermal_energy(DENSITY, 300.0) + thermal_energy(DENSITY, 600.0)) / 2
t_mix = brentq(lambda t: thermal_energy(DENSITY, t) - u_mix, 300, 600)
n_mix = balance_occupation(lambda e: (cold(e) + hot(e)) / 2)
assert abs(n_mix / bose(HW, t_mix) - 1) > 0.03

# --- drift: in a nondegenerate gas the balance shifts as if mv^2/2 were added
# to the thermal energy; in the partly degenerate example gas it shifts less ---
v_small = 5e3
kd_small = MASS * v_small / const.hbar * 1e-9
dilute = fermi_at(1e-5, T_EL)
shift_direct = balance_occupation(dilute, kd=kd_small, n_theta=256) - n_el
t_shift = MASS * v_small**2 / (2 * const.k)
shift_law = bose(HW, T_EL + t_shift) - n_el
assert np.isclose(shift_direct, shift_law, rtol=0.03)   # next order in v^2
v_drift = 3e4
kd = MASS * v_drift / const.hbar * 1e-9
loss_drift = counted_loss(occ_el, n_lat, kd=kd, n_theta=256)
loss_drift_equal = counted_loss(occ_el, n_el, kd=kd, n_theta=256)
assert loss_drift_equal > 1e-3 * loss

# --- hot phonons: steady state against time integration ---
tau_ph = 1e-12
im_chi = absorption(Q, HW, DENSITY, T_EL)
g_q = 2 / HBAR * coupling(Q) * im_chi
occ_q, dt = np.full(Q.size, n_lat), 1e-14
for _ in range(4000):
    occ_q = occ_q + dt * (g_q * (n_el - occ_q) - (occ_q - n_lat) / tau_ph)
loss_time = HW * np.sum(WQ * Q / (2 * np.pi) * g_q * (n_el - occ_q))
ratio_hot = exchange(DENSITY, T_EL, factor=1 / (1 + g_q * tau_ph)) / gamma0
assert np.isclose(loss_time, loss * ratio_hot, rtol=1e-6)

# --- screening and collision broadening ---
chi = response(Q, HW, DENSITY, T_EL)
assert np.max(np.abs(-chi.imag - im_chi)) < 3e-3 * np.max(im_chi)
q_long = np.array([0.003])
chi_long = response(q_long, HW, DENSITY, T_EL).real[0]
assert np.isclose(chi_long, DENSITY * 2*H2M * q_long[0]**2 / HW**2, rtol=0.01)
zm = (np.arange(80) + 0.5) * FILM / 80
pm = 2 / FILM * np.sin(np.pi * zm / FILM)**2 * FILM / 80
sep = np.abs(zm[:, None] - zm[None, :])
f_ee = np.array([pm @ np.exp(-q1 * sep) @ pm for q1 in Q])
dielectric = 1 - COUL / (EPS_SI * Q) * f_ee * chi
ratio_screen = exchange(DENSITY, T_EL, factor=1/np.abs(dielectric)**2) / gamma0

mobility = 200e-4
broad = HBAR * const.e / (MASS * mobility)
chi_b = response(Q, HW + 1j * broad, DENSITY, T_EL)
chi_s = response(Q, 0.0, DENSITY, T_EL)
mermin = (1 + 1j*broad/HW) * chi_b / (1 + 1j*broad/HW * chi_b / chi_s)
gamma_b = np.sum(WQ * Q / (2*np.pi) * 2 / HBAR * coupling(Q) * (-mermin.imag))
ratio_broad = gamma_b / gamma0

# --- true layered stack: mode energy now depends on q ---
y_q, phi_q = stack(Q[:, None], zf[None, :], EPS_SIO2, EPS_SIO2)
y_q, f_q = y_q[:, 0], phi_q @ (wz * profile)
hw_q = HW_TO * np.sqrt((EPS_LOW + y_q) / (EPS_HIGH + y_q))
c_q = COUL * hw_q * mode_strength(EPS_LOW, EPS_HIGH, y_q) / Q * f_q**2
flow = 2 / HBAR * c_q * absorption(Q, hw_q, DENSITY, T_EL)
flow = flow * hw_q * (bose(hw_q, T_EL) - bose(hw_q, T_LAT))
ratio_stack = np.sum(WQ * Q / (2 * np.pi) * flow) / loss

# --- nonparabolic band, higher subbands, other phonons ---
alpha = 0.5
s_n, w_n = gauss(0, np.sqrt(1.5), 200)


def density_np(mu):
    occ = expit((mu - s_n**2) / (KB * T_EL))
    return DOS * np.sum(w_n * 2 * s_n * (1 + 2 * alpha * s_n**2) * occ)


mu_np = brentq(lambda mu: density_np(mu) - DENSITY, -0.5, 0.3)
loss_np = counted_loss(lambda e: expit((mu_np - e) / (KB * T_EL)), n_lat,
                       alpha=alpha)
m_long, m_tran = 0.916, 0.19
well = const.hbar**2 * np.pi**2 / (2*const.m_e*(FILM*1e-9)**2) / const.e
gap_second = 3 * well / m_long
gap_primed = well / m_tran - well / m_long
mu_el, kt_el = chem_pot(DENSITY, T_EL), KB * T_EL
n_second = DOS * kt_el * np.log1p(np.exp((mu_el - gap_second) / kt_el))
dos_primed = DOS * 2 * np.sqrt(m_long * m_tran) / m_tran
n_primed = dos_primed * kt_el * np.log1p(np.exp((mu_el - gap_primed) / kt_el))
upper_share = (n_second + n_primed) / (DENSITY + n_second + n_primed)

hw2 = HW_TO2 * np.sqrt((EPS_HIGH + EPS_SI) / (EPS_INF + EPS_SI))
k2 = mode_strength(EPS_HIGH, EPS_INF, EPS_SI)
gamma2 = exchange(DENSITY, T_EL, hw2,
                  lambda q: COUL * hw2 * k2 / q * form_factor(q)**2)
loss2 = hw2 * gamma2 * (bose(hw2, T_EL) - bose(hw2, T_LAT))

hw_si, d_si, rho_si = 0.062, 1.1e11, 2330.0            # eV, eV/m, kg/m^3
c_si = (const.hbar**2 * (d_si * const.e)**2 / (2 * rho_si * hw_si * const.e)
        * 1.5 / (FILM * 1e-9)) / const.e**2 * 1e18
gamma_si = exchange(DENSITY, T_EL, hw_si, lambda q: c_si + 0 * q)
loss_si = hw_si * gamma_si * (bose(hw_si, T_EL) - bose(hw_si, T_LAT))


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("In-plane mass", MASS / const.m_e, "m_e")
show("Silicon permittivity", EPS_SI)
show("HfO2 permittivity below the mode", EPS_LOW)
show("HfO2 permittivity above the mode", EPS_HIGH)
show("HfO2 transverse phonon energy", HW_TO * 1e3, "meV")
show("Interlayer thickness", GAP, "nm")
show("Film thickness", FILM, "nm")
show("Sheet density", DENSITY * 1e14, "cm^-2")
show("Electron temperature", T_EL, "K")
show("Lattice temperature", T_LAT, "K")
show("Remote phonon energy", HW * 1e3, "meV")
show("Mode strength K", K0)
show("Chemical potential above subband edge", mu_el * 1e3, "meV")
show("Bose occupation at Te", n_el)
show("Bose occupation at TL", n_lat)
show("Bose difference", n_el - n_lat)
show("Gamma per electron", gamma0 / DENSITY * 1e-12, "1/ps")
show("Loss from formula", loss * TO_WCM2, "W/cm^2")
show("Loss from direct counting", counted * TO_WCM2, "W/cm^2")
show("Loss per electron", loss / DENSITY * const.e * 1e9, "nW")
show("Energy relaxation time, this mode", tau_e * 1e12, "ps")
show("Relative shift on halving grids", abs(coarse / counted - 1))
for tl in (200.0, 350.0, 400.0, 500.0):
    value = HW * gamma0 * (n_el - bose(HW, tl)) * TO_WCM2
    print(f"Loss at Te=400 K, TL={tl:.0f} K: {value:.4g} W/cm^2")
for te in (300.0, 350.0, 500.0, 600.0):
    value = exchange(DENSITY, te) / DENSITY * 1e-12
    print(f"Gamma per electron at Te={te:.0f} K: {value:.4g} 1/ps")
show("Mixture 300 K + 600 K: energy-equivalent temperature", t_mix, "K")
show("Mixture: Bose occupation at that temperature", bose(HW, t_mix))
show("Mixture: occupation at zero loss", n_mix)
show("Slow-drift test: velocity", v_small * 100, "cm/s")
show("Slow-drift test, nondegenerate gas: counted shift / law", shift_direct / shift_law)
show("Drift velocity for sizing", v_drift * 100, "cm/s")
show("Loss with drift / driftless loss", loss_drift / loss)
show("Drift loss at TL=Te=400 K", loss_drift_equal * TO_WCM2, "W/cm^2")
show("Phonon lifetime assumed", tau_ph * 1e12, "ps")
show("Loss ratio, hot phonons", ratio_hot)
show("Loss ratio, dynamic screening, plasmon-phonon crossing left out", ratio_screen)
show("Mobility assumed", mobility * 1e4, "cm^2/Vs")
show("Collision broadening hbar/tau", broad * 1e3, "meV")
show("Loss ratio, collision broadening", ratio_broad)
show("Loss ratio, true layered stack", ratio_stack)
show("Stack mode energy, lowest", hw_q.min() * 1e3, "meV")
show("Stack mode energy, highest", hw_q.max() * 1e3, "meV")
show("Loss ratio, nonparabolic band (0.5 per eV)", loss_np / loss)
show("Share of electrons in higher subbands", upper_share * 100, "%")
show("Second HfO2 mode energy", hw2 * 1e3, "meV")
show("Second HfO2 mode loss / main loss", loss2 / loss)
show("Silicon intervalley phonon energy", hw_si * 1e3, "meV")
show("Silicon intervalley loss / main loss", loss_si / loss)
print("ALL CHECKS PASSED")
```

Printed output:

```
In-plane mass: 0.19 m_e
Silicon permittivity: 11.7
HfO2 permittivity below the mode: 22
HfO2 permittivity above the mode: 6.6
HfO2 transverse phonon energy: 12 meV
Interlayer thickness: 0.7 nm
Film thickness: 3 nm
Sheet density: 3e+12 cm^-2
Electron temperature: 400 K
Lattice temperature: 300 K
Remote phonon energy: 16.28 meV
Mode strength K: 0.02497
Chemical potential above subband edge: -10.83 meV
Bose occupation at Te: 1.656
Bose occupation at TL: 1.14
Bose difference: 0.5163
Gamma per electron: 3.676 1/ps
Loss from formula: 1.485e+04 W/cm^2
Loss from direct counting: 1.485e+04 W/cm^2
Loss per electron: 4.952 nW
Energy relaxation time, this mode: 0.2758 ps
Relative shift on halving grids: 5.177e-07
Loss at Te=400 K, TL=200 K: 2.935e+04 W/cm^2
Loss at Te=400 K, TL=350 K: 7454 W/cm^2
Loss at Te=400 K, TL=400 K: 0 W/cm^2
Loss at Te=400 K, TL=500 K: -1.5e+04 W/cm^2
Gamma per electron at Te=300 K: 4.534 1/ps
Gamma per electron at Te=350 K: 4.063 1/ps
Gamma per electron at Te=500 K: 3.078 1/ps
Gamma per electron at Te=600 K: 2.638 1/ps
Mixture 300 K + 600 K: energy-equivalent temperature: 450.4 K
Mixture: Bose occupation at that temperature: 1.918
Mixture: occupation at zero loss: 1.73
Slow-drift test: velocity: 5e+05 cm/s
Slow-drift test, nondegenerate gas: counted shift / law: 1
Drift velocity for sizing: 3e+06 cm/s
Loss with drift / driftless loss: 1.028
Drift loss at TL=Te=400 K: 555.7 W/cm^2
Phonon lifetime assumed: 1 ps
Loss ratio, hot phonons: 0.1504
Loss ratio, dynamic screening, plasmon-phonon crossing left out: 0.1311
Mobility assumed: 200 cm^2/Vs
Collision broadening hbar/tau: 30.47 meV
Loss ratio, collision broadening: 0.7744
Loss ratio, true layered stack: 1.613
Stack mode energy, lowest: 17.49 meV
Stack mode energy, highest: 18.85 meV
Loss ratio, nonparabolic band (0.5 per eV): 1.025
Share of electrons in higher subbands: 5.85 %
Second HfO2 mode energy: 50.25 meV
Second HfO2 mode loss / main loss: 0.3759
Silicon intervalley phonon energy: 62 meV
Silicon intervalley loss / main loss: 0.8606
ALL CHECKS PASSED
```
